# Geometric magnetoresistance and drift mobility in a wide, short channel: test program

```python
"""
Result under test: in a wide, short, diffusive, nondegenerate 2D channel with
relaxation time tau = a*E, the low-field geometric magnetoresistance mobility
mu_MR is sqrt(3) times the drift mobility mu.
Every ratio computed here assumes a local conductivity, with L far above the mean
free path at all energies that matter. L = 5000 nm is not long enough for this:
between two ideal contacts at that distance, with purely elastic scattering, the
ratio is about 1.58, not 1.73. The finite-width ratio assumes instead that
electrons exchange energy over lengths far below L, so that one local
electrochemical potential drives the electrons of all energies.
Definitions: sigma(B=0) = n*mu ; mu_MR^2 = lim (R(B)/R(0)-1)/B^2.
Symbols (atomic units inside): m mass, kappa dielectric constant, n electron
density, N charged-centre density, L length, W width, kT thermal energy,
omega = B/m cyclotron frequency, eta = m/(kappa*k) Coulomb parameter.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import gamma, zeta
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- units and chosen model parameters ----------
pc = sc.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR_NM = pc["Bohr radius"][0] * 1e9
TESLA = 1 / pc["atomic unit of mag. flux density"][0]
MOB = sc.e * pc["Bohr radius"][0]**2 / sc.hbar * 1e4      # cm2/Vs per a.u.
PER_CM2 = (BOHR_NM * 1e-7)**2
OHM = sc.hbar / sc.e**2
FS = pc["atomic unit of time"][0] * 1e15

temperature, mass, kappa = 300.0, 0.05, 13.0
n_cm2, N_cm2 = 2e10, 2e11
L_nm, W_nm, B_tesla = 5000.0, 100000.0, 0.1
body_nm, setback_nm, gate_nm = 5.0, 2.5, 10.0
phonon_mobility, alpha_per_ev = 1e4, 1.0

kT = sc.k * temperature / sc.e / HARTREE_EV
n, N = n_cm2 * PER_CM2, N_cm2 * PER_CM2
B = B_tesla * TESLA
x, wx = np.polynomial.laguerre.laggauss(60)               # x = E/kT
a = kappa**2 / (np.pi**2 * N)                             # tau = a*E
mu = 2 * a * kT / mass
mu_mr = np.sqrt(3) * mu


def average(values, factor=1.0):
    """Transport average with weight E*exp(-E/kT) times an optional factor."""
    weight = x * wx * factor
    return np.sum(weight * values) / np.sum(weight)


def ratio(tau, factor=1.0):
    """mu_MR/mu for a relaxation time given on the energy nodes."""
    return np.sqrt(average(tau**3, factor) / average(tau, factor)**3)


def sigma_per_n(field):
    """sigma_xx/n and |sigma_xy|/n for tau = a*E."""
    tau, om = a * kT * x, field / mass
    den = 1 + (om * tau)**2
    return average(tau / den) / mass, average(om * tau**2 / den) / mass


# ---------- moments by adaptive quadrature against Gamma functions ----------
def quad_ratio(p):
    norm = quad(lambda e: e * np.exp(-e), 0, np.inf)[0]
    m1 = quad(lambda e: e**(1 + p) * np.exp(-e), 0, np.inf)[0] / norm
    m3 = quad(lambda e: e**(1 + 3 * p) * np.exp(-e), 0, np.inf)[0] / norm
    return np.sqrt(m3 / m1**3)


for p in (0.0, 0.5, 1.0):
    assert abs(quad_ratio(p) / np.sqrt(gamma(3*p + 2) / gamma(p + 2)**3) - 1) < 1e-6
assert abs(quad_ratio(1.0) - np.sqrt(3)) < 1e-6


# ---------- Boltzmann equation on an angular grid, Coulomb kernel ----------
def boltzmann(field, angles=201, energies=24):
    """Mobility tensor elements xx and |xy|; no relaxation time is assumed."""
    phi = 2 * np.pi * np.arange(angles) / angles
    diff = phi[:, None] - phi[None, :]
    half_sine = np.sin(diff / 2)
    np.fill_diagonal(half_sine, 1.0)
    index = np.arange(angles)
    sign = (-1.0)**np.abs(index[:, None] - index[None, :])
    derivative = 0.5 * sign / half_sine                   # periodic, odd grid
    np.fill_diagonal(derivative, 0.0)
    nodes, weights = np.polynomial.laguerre.laggauss(energies)
    xx = xy = 0.0
    for e, w in zip(nodes, weights):
        k = np.sqrt(2 * mass * kT * e)
        potential = 2 * np.pi / (kappa * 2 * k * np.abs(half_sine))
        rate = N * mass / (2 * np.pi) * potential**2 * 2 * np.pi / angles
        np.fill_diagonal(rate, 0.0)
        operator = np.diag(rate.sum(axis=1)) - rate + field / mass * derivative
        operator += rate.mean() / angles                  # fixes the constant mode
        v = k / mass
        g = np.linalg.solve(operator, v * np.cos(phi))
        xx += w * np.mean(v * np.cos(phi) * g) / kT * 1.0
        xy += w * np.mean(v * np.sin(phi) * g) / kT * 1.0
    return xx * 1.0, abs(xy)


# The energy integral of exp(-E/kT) is kT on both sides of the normalization.
test_field = 0.05 / mu
b0, _ = boltzmann(0.0)
b1, b1_xy = boltzmann(test_field)
f1, f1_xy = sigma_per_n(test_field)
# The omitted forward-scattering cell lowers the transport rate by 1/201. This
# raises xx by about 0.5 percent and |xy| by about 1 percent, within the tolerances.
assert abs(b0 / mu - 1) < 0.01
assert abs(b1 / f1 - 1) < 0.01
assert abs(b1_xy / f1_xy - 1) < 0.02
small = 0.01 / mu
b2, _ = boltzmann(small)
boltzmann_ratio = np.sqrt(b0 / b2 - 1) / (small * b0)
assert abs(boltzmann_ratio / np.sqrt(3) - 1) < 0.005

# ---------- next order in magnetic field ----------
s0 = sigma_per_n(0.0)[0]
excess = s0 / sigma_per_n(small)[0] - 1
quartic = (excess / (3 * 0.01**2) - 1) / 0.01**2
assert abs(quartic + 4.5) < 0.05


# ---------- finite elements: rectangular channel with two full contacts ----------
def conductance(aspect, sxx, sxy, cells=40):
    """Conductance of a channel with W/L = aspect and a constant tensor."""
    nx, ny = cells, aspect * cells
    element = np.zeros((4, 4))
    tensor = np.array([[sxx, sxy], [-sxy, sxx]])
    points = 0.5 + np.array([-1, 1]) / (2 * np.sqrt(3))
    for s in points:
        for t in points:
            grad = np.array([[-(1-t), 1-t, t, -t], [-(1-s), -s, s, 1-s]])
            element += grad.T @ tensor @ grad / 4
    ids = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    corners = np.stack([ids[:-1, :-1], ids[1:, :-1], ids[1:, 1:], ids[:-1, 1:]],
                       axis=-1).reshape(-1, 4)
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    matrix = coo_matrix((np.tile(element.ravel(), len(corners)), (rows, cols)),
                        shape=(ids.size, ids.size)).tocsr()
    potential = np.zeros(ids.size)
    potential[ids[0]] = 1.0
    free = ids[1:-1].ravel()
    load = -(matrix @ potential)[free]
    potential[free] = spsolve(matrix[free][:, free].tocsc(), load)
    return (matrix @ potential)[ids[0]].sum()


c_end = 14 * zeta(3) / np.pi**3
c_fem = (conductance(3, 1.0, 0.05) - 3) / 0.05**2
assert abs(c_fem / c_end - 1) < 0.02
fem_field, aspect = 0.02 / mu, 4
sxx, sxy = sigma_per_n(fem_field)
fem_coefficient = (aspect / conductance(aspect, sxx / s0, sxy / s0) - 1) / 0.02**2
assert abs(fem_coefficient / (3 - 2.25 * c_end / aspect) - 1) < 0.005
ratio_width = np.sqrt(3 - 2.25 * c_end * L_nm / W_nm)


# ---------- golden-rule relaxation time with neglected effects ----------
def golden_tau(density=0.0, setback=0.0, gate=np.inf):
    """Born relaxation time; lengths in nm, density screens the centres."""
    t, wt = np.polynomial.legendre.leggauss(400)
    theta, wt = np.pi * (t + 1) / 2, np.pi * wt / 2
    k = np.sqrt(2 * mass * kT * x)[:, None]
    q = 2 * k * np.sin(theta / 2)
    d, g = setback / BOHR_NM, gate / BOHR_NM
    qs = 2 * np.pi * density / (kappa * kT)
    bare = 2*np.pi / (kappa*q) * np.exp(-q*d) * (1 - np.exp(-2*q*g))
    v = bare / (1 + qs / q * (1 - np.exp(-2 * q * (d + g))))
    return 1 / (N * mass / np.pi * np.sum(wt * v**2 * (1 - np.cos(theta)), axis=1))


tau_model = a * kT * x
assert np.max(np.abs(golden_tau() / tau_model - 1)) < 1e-8
tau_phonon = mass * phonon_mobility / MOB
ratio_screen = ratio(golden_tau(density=n))
ratio_gate = ratio(golden_tau(gate=gate_nm))
ratio_setback = ratio(golden_tau(setback=setback_nm))
ratio_phonon = ratio(1 / (1 / tau_model + 1 / tau_phonon))
tau_all = 1 / (1 / golden_tau(n, setback_nm, gate_nm) + 1 / tau_phonon)
ratio_all, mu_all = ratio(tau_all), average(tau_all) / mass


# ---------- full Coulomb scattering: phase shifts from the radial equation ----------
def radial_phase(ang, eta, end=300.0):
    start = 1e-3
    s, c = ang + 0.5, 2 * eta / (2 * ang + 1)
    y0 = [1 + c * start, (s + c * (s + 1) * start) / start]
    sol = solve_ivp(lambda r, y: [y[1], -(1 - 2*eta/r - (ang**2 - 0.25)/r**2) * y[0]],
                    (start, end), y0, method="DOP853", rtol=1e-9, atol=1e-11)
    u, du = sol.y[:, -1]
    return np.arctan2(u, du / (1 - eta / end)) - (ang**2 - 0.25) / (2 * end)


eta_test = 0.4
phases = [radial_phase(j, eta_test) for j in range(3)]
for j in range(2):
    numeric = np.cos(phases[j] - phases[j + 1])**2
    assert abs(numeric - eta_test**2 / ((j + 0.5)**2 + eta_test**2)) < 2e-3
j = np.arange(200000)
partial_sum = 4 * np.sum(eta_test**2 / ((j + 0.5)**2 + eta_test**2))
assert abs(partial_sum / (2*np.pi*eta_test*np.tanh(np.pi*eta_test)) - 1) < 1e-4
eta = mass / (kappa * np.sqrt(2 * mass * kT * x))
eta_thermal = mass / (kappa * np.sqrt(2 * mass * kT))
tau_coulomb = tau_model * np.pi * eta / np.tanh(np.pi * eta)
ratio_coulomb = ratio(tau_coulomb)

# ---------- degeneracy ----------
n_band = mass * kT / np.pi
z = np.expm1(n / n_band)
ratio_fermi = ratio(tau_model, 1 / (1 + z * np.exp(-x))**2)


# ---------- nonparabolic band E(1+alpha*E) = k^2/(2m) ----------
def nonparabolic_ratio(alpha):
    e = kT * x
    m_e = mass * (1 + 2 * alpha * e)
    k2 = 2 * mass * e * (1 + alpha * e)
    tau = kappa**2 * k2 / (2 * np.pi**2 * N * m_e)
    weight = wx * k2 / m_e
    drift = np.sum(weight * tau) / (2 * kT * np.sum(wx * m_e))
    mr = np.sqrt(np.sum(weight * tau**3 / m_e**2) / np.sum(weight * tau))
    return mr / drift


assert abs(nonparabolic_ratio(0.0) - np.sqrt(3)) < 1e-8
ratio_nonpar = nonparabolic_ratio(alpha_per_ev * HARTREE_EV)

# ---------- ballistic limit, fluctuations, level spacings ----------
half_flux = (quad(lambda s: s * np.exp(-s*s/2), 0, np.inf)[0]
             / quad(lambda s: np.exp(-s*s/2), -np.inf, np.inf)[0])
mu_ballistic = L_nm / BOHR_NM / kT * half_flux * np.sqrt(kT / mass)
v_injection = np.sqrt(2 * kT / (np.pi * mass))
assert abs(mu_ballistic / (L_nm / BOHR_NM * v_injection / (2 * kT)) - 1) < 1e-7
log_integral = quad(lambda q: np.exp(-2*q*setback_nm)
                    * (1 - np.exp(-2*q*gate_nm))**2 / q, 0, np.inf)[0]
closed_log = np.log((setback_nm + gate_nm)**2
                    / (setback_nm * (setback_nm + 2 * gate_nm)))
assert abs(log_integral / closed_log - 1) < 1e-6
fluctuation = np.sqrt(2 * np.pi * N * log_integral) / kappa
subband_gap = 3 * np.pi**2 / (2 * mass * (body_nm / BOHR_NM)**2)
path_nm = np.sqrt(2 * kT / mass) * a * kT * BOHR_NM

# ---------- example resistance ----------
R0 = L_nm / W_nm / (n * mu) * OHM
relative = s0 / sigma_per_n(B)[0] - 1
mu_apparent = np.sqrt(relative) / B


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Effective mass", mass, "electron masses")
show("Dielectric constant", kappa)
show("Electron density", n_cm2, "cm^-2")
show("Charged-centre density", N_cm2, "cm^-2")
show("Channel length", L_nm, "nm")
show("Channel width", W_nm, "nm", 6)
show("Magnetic field", B_tesla, "T")
show("Thermal energy kT", kT * HARTREE_EV, "eV")
show("Relaxation time at E = kT", a * kT * FS, "fs")
show("Drift mobility", mu * MOB, "cm2/Vs")
show("Hall mobility", 1.5 * mu * MOB, "cm2/Vs")
show("Magnetoresistance mobility, low field", mu_mr * MOB, "cm2/Vs")
show("Ratio from moments by quadrature", quad_ratio(1.0), "", 6)
show("Ratio from angular-grid Boltzmann solution", boltzmann_ratio, "", 5)
show("Ratio for constant tau", quad_ratio(0.0), "", 5)
show("Ratio for tau as square root of E", quad_ratio(0.5), "", 5)
show("Drift mobility times B", mu * B)
show("Resistance at zero field", R0, "ohm")
show("Relative resistance rise at B", relative)
show("Resistance rise at B", R0 * relative, "ohm")
show("Apparent magnetoresistance mobility at B", mu_apparent * MOB, "cm2/Vs")
show("Next-order field coefficient, numerical", quartic)
show("End coefficient c, formula", c_end)
show("End coefficient c, finite elements", c_fem)
show("Ratio with finite width", ratio_width)
show("Density over band density m*kT/pi", n / n_band)
show("Ratio with degeneracy", ratio_fermi)
show("Ratio with free-carrier screening", ratio_screen)
show("Assumed gate distance", gate_nm, "nm")
show("Ratio with gate screening", ratio_gate)
show("Assumed setback of charges", setback_nm, "nm")
show("Ratio with charge setback, long-channel limit", ratio_setback)
show("Coulomb parameter eta at E = kT", eta_thermal)
show("Ratio with full Coulomb scattering", ratio_coulomb)
show("Drift mobility, full Coulomb", average(tau_coulomb) / mass * MOB, "cm2/Vs")
show("Assumed phonon-limited mobility", phonon_mobility, "cm2/Vs", 5)
show("Ratio with phonons (constant tau)", ratio_phonon)
show("Assumed nonparabolicity", alpha_per_ev, "1/eV")
show("Ratio with nonparabolicity", ratio_nonpar)
show("Ratio, screening+gate+setback+phonons", ratio_all)
show("Drift mobility, same four effects", mu_all * MOB, "cm2/Vs")
show("Mean free path at E = kT", path_nm, "nm")
show("Drift over ballistic mobility", mu / mu_ballistic)
show("Cyclotron energy over kT", B / mass / kT)
show("Assumed body thickness", body_nm, "nm")
show("Subband spacing, hard-wall body, parabolic band", subband_gap * HARTREE_EV, "eV")
show("Rms potential fluctuation", fluctuation * HARTREE_EV, "eV")
show("kT*tau(kT)/hbar", a * kT**2)
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K
Effective mass: 0.05 electron masses
Dielectric constant: 13
Electron density: 2e+10 cm^-2
Charged-centre density: 2e+11 cm^-2
Channel length: 5000 nm
Channel width: 100000 nm
Magnetic field: 0.1 T
Thermal energy kT: 0.02585 eV
Relaxation time at E = kT: 70.26 fs
Drift mobility: 4943 cm2/Vs
Hall mobility: 7415 cm2/Vs
Magnetoresistance mobility, low field: 8562 cm2/Vs
Ratio from moments by quadrature: 1.73205
Ratio from angular-grid Boltzmann solution: 1.7317
Ratio for constant tau: 1
Ratio for tau as square root of E: 1.1894
Drift mobility times B: 0.04943
Resistance at zero field: 3157 ohm
Relative resistance rise at B: 0.007252
Resistance rise at B: 22.89 ohm
Apparent magnetoresistance mobility at B: 8516 cm2/Vs
Next-order field coefficient, numerical: -4.493
End coefficient c, formula: 0.5428
End coefficient c, finite elements: 0.5415
Ratio with finite width: 1.714
Density over band density m*kT/pi: 0.03704
Ratio with degeneracy: 1.722
Ratio with free-carrier screening: 1.697
Assumed gate distance: 10 nm
Ratio with gate screening: 1.663
Assumed setback of charges: 2.5 nm
Ratio with charge setback, long-channel limit: 2.871
Coulomb parameter eta at E = kT: 0.3946
Ratio with full Coulomb scattering: 1.51
Drift mobility, full Coulomb: 6112 cm2/Vs
Assumed phonon-limited mobility: 10000 cm2/Vs
Ratio with phonons (constant tau): 1.296
Assumed nonparabolicity: 1 1/eV
Ratio with nonparabolicity: 1.474
Ratio, screening+gate+setback+phonons: 1.152
Drift mobility, same four effects: 6304 cm2/Vs
Mean free path at E = kT: 29.96 nm
Drift over ballistic mobility: 0.02124
Cyclotron energy over kT: 0.008956
Assumed body thickness: 5 nm
Subband spacing, hard-wall body, parabolic band: 0.9025 eV
Rms potential fluctuation: 0.01255 eV
kT*tau(kT)/hbar: 2.76
ALL CHECKS PASSED
```
